# Direct spin-lattice relaxation of Kramers and non-Kramers doublets, part 2

We treat one-phonon (direct) relaxation, at rate $1/T_1$, of an ion's doublet $a,b$ with energies $E_a,E_b$ split by $\hbar\omega$. Phonons stay at temperature $T$ in an isotropic continuum of density $\rho$ and sound speeds $v_l,v_t$. $\mathbf J$ is dimensionless, $H=H_{cf}+Z$ with crystal field $H_{cf}$, $Z=g_J\mu_B\mathbf B\cdot\mathbf J$, and $z=g_J\mu_BB$. For $\mathbf B\parallel z$, $\hbar\omega=g_\parallel\mu_BB$ to first order.

Strain couples through Hermitian $V_{\alpha\beta}=V_{\beta\alpha}$, local rotation through $-i[\mathbf J,H_{cf}]$: $S_{\alpha\beta}=\langle a|V_{\alpha\beta}|b\rangle$, $\mathbf N=\langle a|{-i}[\mathbf J,H_{cf}]|b\rangle$. With $S{:}S^*=\sum|S_{\alpha\beta}|^2$ and $x=\hbar\omega/2kT$,

$$A_L=\frac{|\mathrm{tr}S|^2+2S{:}S^*}{15},\qquad A_T=\frac{3S{:}S^*-|\mathrm{tr}S|^2}{15}+\frac{|\mathbf N|^2}{6},$$

$$\frac1{T_1}=\frac{\omega^3\coth(\hbar\omega/2kT)}{2\pi\hbar\rho}\left[\frac{A_L}{v_l^5}+\frac{A_T}{v_t^5}\right]. \tag{3}$$

For $x\ll1$, with relative correction $x^2/3$,

$$\frac1{T_1}=\frac{kT\,\omega^2}{\pi\hbar^2\rho}\left[\frac{A_L}{v_l^5}+\frac{A_T}{v_t^5}\right]. \tag{4}$$

Time reversal $\Theta$ has $\Theta^2=\eta$, $-1$ for Kramers ions and $+1$ otherwise; $\Theta$-real states are fixed by $\Theta$. An operator has parity $\tau$ (even $+1$, odd $-1$) if $\Theta A\Theta^{-1}=\tau A$. Its element between time-reversed partners vanishes if $\tau\eta=-1$ and is allowed if $\tau\eta=+1$. So for even $V$ the Kramers element $M=\langle a|V|b\rangle$ cancels at $B=0$. In a field,

$$M=2\langle a|VRZ|b\rangle\propto B. \tag{6}$$

Here $a,b$ on the right are zero-field states diagonalizing $PZP$, $P$ projects on the doublet (energy $E_0$), and $R=\sum_n|n\rangle\langle n|/(E_0-E_n)$ runs over the other states. At high temperature the usual laws are $B^4T$ (Kramers) and $B^2T$ (non-Kramers). Only the field component along its Ising axis splits a non-Kramers doublet in first order.

The $J=5/2$ Kramers model has

$$|a\rangle=\cos\alpha\,|\tfrac52\rangle+\sin\alpha\,|{-\tfrac32}\rangle,\qquad |b\rangle=\cos\alpha\,|{-\tfrac52}\rangle+\sin\alpha\,|\tfrac32\rangle .$$

The state $|a'\rangle=\partial|a\rangle/\partial\alpha$ lies $\Delta$ above. For $\mathbf B\parallel z$, $\mu\equiv\langle a|\{J_z,J_+\}|b\rangle$, with $\{J_z,J_+\}=J_zJ_++J_+J_z$, is

$$\mu=-16\sqrt5\,\sin2\alpha\;z/\Delta+O(z^3). \tag{2}$$

## 6. Closed forms for two model ions

Take $V_{\alpha\beta}=GQ_{\alpha\beta}$, $Q_{\alpha\beta}=\tfrac12\{J_\alpha,J_\beta\}-\delta_{\alpha\beta}J(J+1)/3$, one traceless rank-2 coupling, and $\mathbf B\parallel z$. The Stevens operators are $O_2^0=3J_z^2-J(J+1)$ and $O_k^k=\tfrac12(J_+^k+J_-^k)$. For a real $2\times2$ block $h$, the condition $\langle a'|h|a\rangle=0$ gives $\tan2\alpha=2h_{12}/(h_{11}-h_{22})$, and the gap is $\sqrt{(h_{11}-h_{22})^2+4h_{12}^2}$.

**Kramers**, $H_{cf}=B_2^0O_2^0+B_4^4O_4^4$, $J=5/2$. The block of $|\tfrac52\rangle,|{-\tfrac32}\rangle$ has $h_{11}=10B_2^0$, $h_{22}=-2B_2^0$, $h_{12}=\tfrac12\sqrt8\cdot3\cdot\sqrt8\cdot\sqrt5\,B_4^4=12\sqrt5B_4^4$. From $\langle a|J_z|a\rangle=\tfrac52\cos^2\alpha-\tfrac32\sin^2\alpha=\tfrac12+2\cos2\alpha$, $g_\parallel=g_J(1+4\cos2\alpha)$, taken positive, so $a$ is the upper state. The $m$ differences from $b$ to $a$ are $5,1,1,-3$, so among rank-2 components only $\Delta m=+1$ acts. With $J_x=(J_++J_-)/2$ and $J_y=(J_+-J_-)/2i$, $S_{xz}=G\mu/4$ and $S_{yz}=G\mu/4i$, each appearing twice in the tensor, and (2) gives

$$S{:}S^*=\frac{4G^2\mu^2}{16}=320\,G^2\sin^22\alpha\,(z/\Delta)^2 .$$

For the rotation, write $H_{cf}=H-zJ_z$ and use $[J_+,J_z]=-J_+$: $\langle a|[J_+,H_{cf}]|b\rangle=(E_b-E_a+z)\,j$, with $j=\langle a|J_+|b\rangle=\sqrt5\sin2\alpha$ to leading order, since here the two paths add. As $E_a-E_b=z(1+4\cos2\alpha)$, the element is $-4z\cos2\alpha\,j$. The $J_-$ and $J_z$ elements vanish, $|N_x|$ and $|N_y|$ are each half of this modulus, and

$$|\mathbf N|^2=\tfrac12\cdot16z^2\cos^22\alpha\cdot5\sin^22\alpha=10\,z^2\sin^24\alpha .$$

This term is also $\propto B^2$. Dividing the two results gives $|\mathbf N|^2/S{:}S^*=\Delta^2\cos^22\alpha/8G^2=18\,(B_2^0/G)^2$, since $\Delta|\cos2\alpha|=|h_{11}-h_{22}|=12|B_2^0|$. An implementation that drops the rotation term loses a share that grows with $|B_2^0|/G$ and does not depend on $B_4^4$.

**Non-Kramers**, $H_{cf}=B_2^0O_2^0+B_6^6O_6^6$, $J=4$, with $|+\rangle=\cos\gamma|4\rangle+\sin\gamma|{-2}\rangle$ and $|-\rangle=\cos\gamma|{-4}\rangle+\sin\gamma|2\rangle$. The block has $h_{11}=28B_2^0$, $h_{22}=-8B_2^0$, $h_{12}=\tfrac12\sqrt{8\cdot14\cdot18\cdot20\cdot20\cdot18}\,B_6^6=720\sqrt7B_6^6$. From $4\cos^2\gamma-2\sin^2\gamma=1+3\cos2\gamma$, $g_\parallel=2g_J(1+3\cos2\gamma)$. The $m$ differences are $8,2,2,-4$, so only $J_+^2$ acts, and $\mathbf N=0$ because the argument above reduces it to elements of $\mathbf J$. Both paths, $2\to4$ and $-4\to-2$, have the element $\sqrt{14\cdot8}$ and add: $p=\langle+|J_+^2|-\rangle=\sqrt{112}\sin2\gamma$. Expanding the squares, $J_x^2$ contains $J_+^2/4$, $J_y^2$ contains $-J_+^2/4$, and $Q_{xy}=(J_+^2-J_-^2)/4i$. So $S_{xx}=-S_{yy}=Gp/4$, $S_{xy}=S_{yx}=Gp/4i$, and $S{:}S^*=G^2p^2/4=28\,G^2\sin^22\gamma$.

## 7. Where the power laws fail

**Zero-field splitting.** A static distortion is even, so it acts as a flip. For $\delta\,(J_x^2-J_y^2)=\tfrac12\delta(J_+^2+J_-^2)$, with Pauli matrices $\tau_i$ in the $|\pm\rangle$ basis and to first order in $\delta$, $H=\tfrac12g_\parallel\mu_BB\,\tau_z\pm\tfrac12\Delta_0\tau_x$, $\Delta_0=|\delta p|$. Then $\hbar\omega=\sqrt{(g_\parallel\mu_BB)^2+\Delta_0^2}$, and the quantization axis turns about $y$ by $\theta$, $\cos\theta=g_\parallel\mu_BB/\hbar\omega$. The couplings $Q_{xx},Q_{yy}\propto\tau_x$ keep a flip part $\cos\theta$, and $Q_{xy}\propto\tau_y$ is unchanged, so $S{:}S^*=14G^2\sin^22\gamma\,(1+\cos^2\theta)$. With $u=B/B_c$, $B_c=\Delta_0/g_\parallel\mu_B$, the high-temperature rate is $\propto(1+u^2)(1+\frac{u^2}{1+u^2})=1+2u^2$. It tends to a constant at low field, with logarithmic slope $4u^2$ for $u\ll1$.

**Field perpendicular to the Ising axis.** $PZP=0$, and the splitting comes from the traceless part of the even operator $PZRZP$, so $\omega\propto B^2$. The eigenstates are $\Theta$-real, the component of $V$ that does not commute with the splitting flips them at order $B^0$, and the rate is $\propto B^4T$. In the $J=4$ model the computed exponent is 4.0001. A $B^4T$ law alone does not identify a Kramers ion.

**Time-odd coupling.** For a coupling that is odd in the ion's electrons and independent of $B$, such as the modulated dipole field of a neighbouring moment, $\tau\eta=+1$ and time reversal allows $M=O(B^0)$ in a Kramers ion; the element can still vanish. For $GJ_x$ with $\mathbf B\parallel x$ the states $a,b$ diagonalize $PJ_xP$, so in any Kramers doublet the element is zero at order $B^0$ and starts at order $B^2$; in the $J=5/2$ model the twofold axis along $x$ removes it at all orders. Keeping $V_{xz}=V_{zx}=GJ_x$ as the only coupling in the $J=5/2$ model (oblique field, 10 K) gives the exponent 2.0000, which ties the cancellation to the parity of $V$.

**Hyperfine coupling.** $A\,\mathbf J\cdot\mathbf I$ is odd in the electrons and enters (6) beside $Z$. For $\mathbf B\parallel z$ and $z\gg|A|I$, the term $AJ_zI_z$ replaces $z$ by $z+Am_I$ in $\omega$, $S$ and $\mathbf N$. The terms $J_\pm I_\mp$ change $m_I$, so they affect transitions with $\Delta m_I=0$ only at order $A^2$. To first order $W(m_I)\propto(z+Am_I)^4\approx z^4(1+4Am_I/z)$, and for $I=\tfrac12$ the asymmetry $(W_+-W_-)/(W_++W_-)$ is $2A/z$; diagonalization at $A/z=0.005$ and 20 K gives 0.0100. In the average over $m_I$ the linear term cancels and the leading correction scales as $A^2B^2T$; its coefficient is not derived here. Once $A$ is comparable to $z$, $\omega$ is no longer proportional to $B$.

## 8. Worked example

Round model parameters: $G=50$ cm$^{-1}$, $\rho=3000$ kg/m$^3$, $v_l=5000$ m/s, $v_t=3000$ m/s, $B=0.2$ T along $z$, $T=2$ K; $\mu_B=0.46686$ cm$^{-1}$/T.

Kramers ion: $B_2^0=-5$, $B_4^4=1$ cm$^{-1}$, Landé factor $g_J=0.85714$. The block gives $\cos2\alpha=0.74536$, $\sin2\alpha=-0.66667$, $\Delta=80.50$ cm$^{-1}$.

- $z=0.85714\times0.46686\times0.2=0.08003$ cm$^{-1}$, $z/\Delta=9.942\times10^{-4}$.
- $g_\parallel=0.85714(1+4\times0.74536)=3.413$; $\hbar\omega=0.3186$ cm$^{-1}$ (9.55 GHz), $\omega=6.002\times10^{10}$ rad/s, $x=0.1146$.
- $S{:}S^*=320\times50^2\times0.66667^2\times(9.942\times10^{-4})^2=0.3515$ cm$^{-2}$.
- $|\mathbf N|^2=10\times0.08003^2\times(2\times0.66667\times0.74536)^2=0.0633$ cm$^{-2}$.
- $A_L=\tfrac2{15}(0.3515)=0.04686$, $A_T=0.3515/5+0.0633/6=0.0808$ cm$^{-2}$.

The bracket in (4) is $0.04686/5000^5+0.0808/3000^5=3.48\times10^{-19}$. An energy of 1 cm$^{-1}$ divided by $\hbar$ is $6.002\times10^{10}/0.3186=1.884\times10^{11}$ rad/s, and $kT=2.761\times10^{-23}$ J from the SI value of $k$. The prefactor is $2.761\times10^{-23}(6.002\times10^{10})^2(1.884\times10^{11})^2/(3000\pi)=3.75\times10^{17}$, so (4) gives 0.130 s$^{-1}$, or $1/T_1=40.7\,B^4T$ s$^{-1}$ with $B$ in tesla and $T$ in kelvin. The factor $1+x^2/3=1.004$ leads to the full value 0.131 s$^{-1}$, $T_1=7.6$ s. The rotation term supplies 0.0163 s$^{-1}$, 12.5% of the total.

Non-Kramers ion: $B_2^0=-3$, $B_6^6=0.01$ cm$^{-1}$, $g_J=0.8$, $\cos2\gamma=0.94304$, $\sin2\gamma=-0.33267$, next level at 41.06 cm$^{-1}$.

- $g_\parallel=1.6(1+3\times0.94304)=6.127$; $\hbar\omega=0.5721$ cm$^{-1}$ (17.15 GHz), $\omega=1.0776\times10^{11}$ rad/s, $x=0.2058$.
- $S{:}S^*=28\times50^2\times0.33267^2=7747$ cm$^{-2}$; $A_L=1033$, $A_T=1549$ cm$^{-2}$.

The bracket is $1033/5000^5+1549/3000^5=6.71\times10^{-15}$ and the prefactor $3.75\times10^{17}(6.127/3.413)^2=1.21\times10^{18}$, giving $8.1\times10^3$ s$^{-1}$, or $1.01\times10^5\,B^2T$ s$^{-1}$. With $1+x^2/3=1.014$ the full rate is $8.2\times10^3$ s$^{-1}$, $T_1=1.2\times10^{-4}$ s. The longitudinal part, 405 against 7805 s$^{-1}$, follows the ratio $\tfrac23(v_t/v_l)^5=0.052$ that (3) fixes for traceless $S$ and $\mathbf N=0$.

The ratio of the rates is $1.6\times10^{-5}$: a factor 0.31 from $\omega^2$ and $5.2\times10^{-5}$ from the brackets. The resonant transverse wavelengths, 314 and 175 nm, are far above interatomic distances, as the continuum description requires. The assumption of phonons kept at $T$ is the weaker one for the non-Kramers ion. The bottleneck factor $(\tau_{ph}/T_1)(n/\Sigma)\tanh^2x$, with $n$ ions and $\Sigma$ resonant phonon modes per volume and phonon lifetime $\tau_{ph}$, is about 4 for $n=10^{24}$ m$^{-3}$, a 100 MHz line and $\tau_{ph}=1\,\mathrm{mm}/v_t$, against $6\times10^{-5}$ for the Kramers ion. A crystal of that concentration would relax more slowly than (3) gives. A distortion $\delta=0.01$ cm$^{-1}$ gives $\Delta_0=0.0352$ cm$^{-1}$ and $B_c=12.3$ mT. At $B_c$ the factor $1+2u^2$ is 3 in place of $2u^2=2$, so the rate is $1.01\times10^5\times0.0123^2\times2\times1.5=46$ s$^{-1}$, as diagonalization also gives; at 0.5 mT the slope is $4(0.5/12.31)^2=0.0066$.

All rates above belong to the direct channel. With the same couplings the Raman and Orbach rates of the Kramers ion are below 1% of the direct rate at 0.2 T and 2 K, the Raman rate reaches it near 4.1 K and the Orbach rate near 4.6 K, and at 10 K and 0.02 T the Orbach process through the excited crystal-field levels exceeds the direct rate of either ion by more than four orders of magnitude. The Orbach figures use phonons of 41 to 100 cm$^{-1}$, with transverse wavelengths of 2.4 to 1.0 nm. They are continuum estimates at the edge of that description and require the phonon spectrum of the crystal to extend above the crystal-field gaps. The numerical check obtains the field exponents of the direct rate alone, 2, 4 (10 K) and 3, 5 (5 mK), from full diagonalization in an oblique field, and tests (6) on a $J=7/2$ ion without point symmetry, where the deviation of the exact $|M|^2$ from the value given by (6), divided by that value, falls by 4.000 on halving $B$. A sum over box modes reproduces each branch of (3) with ratio 1.0004; a Gaussian line of relative width $\sigma=0.02$ averaged over an $\omega^2$ law predicts $1+\sigma^2$. Exact decay into a discretized bath with $\omega^3$ spectral density, cut off at twice the transition frequency and with golden-rule rate 0.002 of that frequency, is 0.8% slower than the golden-rule rate.

## Computed values

```
G = 50 cm^-1, rho = 3000 kg/m^3, vl = 5000 m/s, vt = 3000 m/s
B = 0.2 T along z, T = 2.0 K, muB = 0.46686 cm^-1/T, kT = 1.3901 cm^-1
Kramers: J = 5/2, B20 = -5 cm^-1, B44 = 1 cm^-1, gJ = 0.85714
  levels (cm^-1): [  0.     0.    80.5   80.5  100.25 100.25]
  alpha = -20.905 deg, cos2a = 0.74536, sin2a = -0.66667
  Delta = 80.498 cm^-1, z = 0.08003 cm^-1, z/Delta = 9.9423e-04
non-Kramers: J = 4, B20 = -3 cm^-1, B66 = 0.01 cm^-1, gJ = 0.80000
  levels (cm^-1): [  0.     0.    41.06  91.46 114.52 114.52 138.26 138.26 147.26]
  gamma = -9.716 deg, cos2g = 0.94304, sin2g = -0.33267
Kramers: g_par = 3.4126, hbar w = 0.3186 cm^-1 (9.55 GHz)
  w = 6.0022e+10 rad/s, hbar w/2kT = 0.1146, transverse wavelength = 314 nm
  S:S* = 0.35146 cm^-2, |N|^2 = 0.06326 cm^-2
  AL = 0.04686 cm^-2, AT = 0.08084 cm^-2
  rate parts L, T strain, T rotation = 0.005641, 0.1088, 0.0163 s^-1
  1/T1 full = 0.13077 s^-1, T1 = 7.647 s
  1/T1 high-T form = 0.1302 s^-1, coefficient = 40.688 s^-1 T^-4 K^-1
  exponents B,T (0.02 T, 10 K); B,T (0.3 T, 5 mK): 4.0000 1.0000; 5.0000 0.0000
non-Kramers: g_par = 6.1266, hbar w = 0.5721 cm^-1 (17.15 GHz)
  w = 1.0776e+11 rad/s, hbar w/2kT = 0.2058, transverse wavelength = 175 nm
  S:S* = 7747 cm^-2, |N|^2 = 0 cm^-2
  AL = 1033 cm^-2, AT = 1549 cm^-2
  rate parts L, T strain, T rotation = 404.6, 7805, 0 s^-1
  1/T1 full = 8209.5 s^-1, T1 = 0.0001218 s
  1/T1 high-T form = 8095.3 s^-1, coefficient = 1.0119e+05 s^-1 T^-2 K^-1
  exponents B,T (0.02 T, 10 K); B,T (0.3 T, 5 mK): 2.0000 1.0000; 3.0001 0.0000
rate ratio Kramers/non-Kramers = 1.593e-05
rotation share of Kramers rate = 12.5 %
B exponent, Kramers with time-odd coupling = 2.0000
B exponent, non-Kramers with B perpendicular = 4.0001
distortion 0.01 cm^-1: Delta0 = 0.0352 cm^-1, crossover field = 12.31 mT
  rate there: formula 46 s^-1, full 46 s^-1; exponent at 0.5 mT = 0.0066
hyperfine A/z = 0.005, 20 K: rate asymmetry = 0.01000, first order 2A/z = 0.01000
box sum / formula: longitudinal 1.0004, transverse 1.0004
exact decay / golden rule = 0.9924
first-order error ratio on halving B = 4.000
```
